# Absorbing-chain exit times for an ion trapped near a filament: a numerical check

```python
"""Absorbing-chain acceleration of ion hopping, tested against ordinary kMC.

Result under test: for a basin with hop rates k_ij, let M have the total
escape rate of each site on its diagonal and -k_ij elsewhere, and let R hold
the rates to outside sites. Exit probabilities are inv(M) R, mean exit times
inv(M) 1, and the joint exit law is exp(-M t) R dt.

Sites 0..11 form six columns of two rows; 0..5 and 6..11 are two basins.
State 12 is the filament, state 13 the oxide matrix; both absorb the ion.
Energies are in eV, lengths in nm, fields in MV/cm, times in s.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

KB = const.k / const.e
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
ATTEMPT = 1.0e13
SPACING = 0.30
CHARGE = 2
FIELD = 0.10
T_USE = 358.15
T_HOT = 1200.0
FAST = 0.60
SLOW = np.array([[1.36, 1.39], [1.38, 1.35], [1.42, 1.40]])
WELLS = np.array([0.00, 0.04, -0.05, 0.02, 0.03, -0.02,
                  0.01, -0.03, 0.05, 0.00, -0.04, 0.02])
SHALLOW_SHIFT = -0.65
PERMITTIVITY = 12.0        # rough static value for an oxide such as NiO
BREAKDOWN = 3.0            # MV/cm, rough
BASINS = (np.arange(6), np.arange(6, 12))
ALL_SITES = np.arange(12)
START = 0
rng = np.random.default_rng(20417)


def landscape(temperature, field=FIELD, shift=0.0, extra=None, wells=WELLS):
    """Return hop rates (14 x 14) and Boltzmann weights of the 12 sites."""
    kt = KB * temperature

    def potential(x):
        value = -CHARGE * 0.1 * field * x      # 1 MV/cm = 0.1 V/nm
        return value if extra is None else value + extra(x)

    x_site = SPACING * (1 + ALL_SITES // 2)
    energy = wells + potential(x_site)
    rate = np.zeros((14, 14))

    def join(a, b, saddle, x):
        top = saddle + potential(x)
        for s, t in ((a, b), (b, a)):
            if s < 12:
                rate[s, t] += ATTEMPT * np.exp(-(top - energy[s]) / kt)

    for col in range(6):
        join(2 * col, 2 * col + 1, FAST, x_site[2 * col])
    for row in range(2):
        for gap in range(7):
            left = 12 if gap == 0 else 2 * (gap - 1) + row
            right = 13 if gap == 6 else 2 * gap + row
            saddle = SLOW[gap // 3, row] + shift if gap % 3 == 0 else FAST
            join(left, right, saddle, SPACING * (gap + 0.5))
    return rate, np.exp(-(energy - energy.min()) / kt)


def exit_rates(rate, sites):
    out = rate[sites].copy()
    out[:, sites] = 0.0
    return out


def generator(rate, sites):
    """Matrix M of the basin, formed in ordinary double precision."""
    return np.diag(rate[sites].sum(axis=1)) - rate[np.ix_(sites, sites)]


def positive_solve(rate, sites, source):
    """Solve M x = source >= 0 by site elimination without subtraction."""
    hop = rate[np.ix_(sites, sites)].copy()
    leak = exit_rates(rate, sites).sum(axis=1)
    g = np.array(source, dtype=float).reshape(len(sites), -1)
    total = np.zeros(len(sites))
    for n in range(len(sites) - 1, -1, -1):
        total[n] = hop[n, :n].sum() + leak[n]
        share = hop[:n, n] / total[n]
        hop[:n, :n] += np.outer(share, hop[n, :n])
        leak[:n] += share * leak[n]
        g[:n] += np.outer(share, g[n])
    x = np.zeros_like(g)
    for n in range(len(sites)):
        x[n] = (g[n] + hop[n, :n] @ x[:n]) / total[n]
    return x.reshape(np.shape(source))


def spectrum(model, sites):
    """Eigenvalues and factors of exp(-M t) from the symmetric form of M."""
    rate, weight = model
    root = np.sqrt(weight[sites] / weight[sites].sum())
    sym = root[:, None] * generator(rate, sites) / root[None, :]
    lam, phi = np.linalg.eigh((sym + sym.T) / 2)
    return lam, phi / root[:, None], phi.T * root[None, :], root**2


def ordinary_kmc(rate, start, stop_states, walkers):
    """Hop-by-hop simulation; returns final state, time and hop count."""
    near = np.array([np.flatnonzero(rate[s]) for s in range(12)])
    total = rate[:12].sum(axis=1)
    cum = np.cumsum(np.take_along_axis(rate[:12], near, 1), axis=1)
    first, second = cum[:, 0] / total, cum[:, 1] / total
    stop = np.zeros(14, bool)
    stop[stop_states] = True
    final = np.zeros(walkers, int)
    end_time, hops = np.zeros(walkers), np.zeros(walkers)
    ids = np.arange(walkers)
    state, time, count = np.full(walkers, start), np.zeros(walkers), 0
    while len(ids):
        u = rng.random(len(ids))
        time += rng.standard_exponential(len(ids)) / total[state]
        pick = (u > first[state]).astype(int) + (u > second[state])
        state = near[state, pick]
        count += 1
        done = stop[state]
        if done.any():
            who = ids[done]
            final[who], end_time[who], hops[who] = state[done], time[done], count
            keep = ~done
            ids, state, time = ids[keep], state[keep], time[keep]
    return final, end_time, hops


def accelerated_kmc(model, start, walkers, clock):
    """One draw per basin visit; clock: 'joint', 'exponential' or 'mean'."""
    rate = model[0]
    tables = []
    for sites in BASINS:
        out = exit_rates(rate, sites)
        tables.append((sites, out, positive_solve(rate, sites, out),
                       positive_solve(rate, sites, np.ones(6)),
                       spectrum(model, sites) if clock == 'joint' else None))
    state, time = np.full(walkers, start), np.zeros(walkers)
    while (state < 12).any():
        for sites, out, prob, tau, spec in tables:
            who = np.flatnonzero(np.isin(state, sites))
            if not len(who):
                continue
            local = state[who] - sites[0]
            if clock == 'joint':
                lam, left, right, _ = spec
                coef = left[local] * right.sum(axis=1)
                u = rng.random(len(who))
                low = np.zeros(len(who))
                high = np.full(len(who), 80 / lam[0])
                for _ in range(55):
                    mid = (low + high) / 2
                    alive = (coef * np.exp(-np.outer(mid, lam))).sum(1) > u
                    low = np.where(alive, mid, low)
                    high = np.where(alive, high, mid)
                step = (low + high) / 2
                here = (left[local] * np.exp(-np.outer(step, lam))) @ right
                chance = here @ out
            else:
                chance = prob[local]
                step = tau[local].copy()
                if clock == 'exponential':
                    step *= rng.standard_exponential(len(who))
            cum = np.cumsum(chance, axis=1)
            u = rng.random(len(who))[:, None] * cum[:, -1:]
            state[who] = (u > cum).sum(axis=1)
            time[who] += step
    return state, time


def outcome(model, start=START):
    """Return probability, mean and standard deviation of the total time."""
    rate = model[0]
    back = positive_solve(rate, ALL_SITES, rate[:12, 12])[start]
    tau = positive_solve(rate, ALL_SITES, np.ones(12))
    second = 2 * positive_solve(rate, ALL_SITES, tau)[start]
    return back, tau[start], np.sqrt(second - tau[start]**2)


def check_fraction(found, expected, n):
    assert abs(found - expected) < 4.5 * np.sqrt(expected * (1 - expected) / n)


def check_mean(sample, expected):
    assert abs(sample.mean() - expected) < 4.5 * sample.std() / len(sample)**0.5


print(f"spacing {SPACING:.2f} nm, charge {CHARGE} e, attempt {ATTEMPT:.1e} 1/s")
print(f"use: {T_USE:.2f} K, {FIELD:.2f} MV/cm; brute force: {T_HOT:.0f} K")
print(f"fast saddle {FAST:.2f} eV, slow {SLOW.min():.2f} to {SLOW.max():.2f} eV")
print(f"shallow variant: slow saddles shifted by {SHALLOW_SHIFT:.2f} eV")

# First-basin exits: ordinary simulation against the absorbing-chain formulas.
cold = landscape(T_USE)
hot = landscape(T_HOT)
shallow = landscape(T_HOT, shift=SHALLOW_SHIFT)
first_basin = BASINS[0]
for name, model, walkers in (("shallow", shallow, 100000), ("trapped", hot, 3000)):
    rate = model[0]
    out = exit_rates(rate, first_basin)
    prob = positive_solve(rate, first_basin, out)
    tau = positive_solve(rate, first_basin, np.ones(6))
    timed = positive_solve(rate, first_basin, prob)
    hop_number = positive_solve(rate, first_basin, rate[first_basin].sum(1))
    final, times, hops = ordinary_kmc(rate, START, np.arange(6, 14), walkers)
    print(f"{name} basin, {walkers} ordinary walkers, formula | simulation:")
    for target, label in ((12, "filament"), (6, "basin 2 row 1"),
                          (7, "basin 2 row 2")):
        hit = final == target
        p = prob[START, target]
        conditional = timed[START, target] / p
        check_fraction(hit.mean(), p, walkers)
        check_mean(times[hit], conditional)
        print(f"  to {label}: {p:.4f} | {hit.mean():.4f}, time "
              f"{conditional*1e12:.4g} | {times[hit].mean()*1e12:.4g} ps")
    check_mean(times, tau[START])
    check_mean(hops, hop_number[START])
    print(f"  mean time {tau[START]*1e12:.4g} | {times.mean()*1e12:.4g} ps, "
          f"hops {hop_number[START]:.4g} | {hops.mean():.4g}")
    lam, left, right, _ = spectrum(model, first_basin)
    for t in tau[START] * np.array([0.1, 0.5, 1.0, 2.0]):
        survival = (left[START] * right.sum(1) * np.exp(-lam * t)).sum()
        check_fraction((times > t).mean(), survival, walkers)

# Complete paths in the shallow variant. The spread exposes the mean clock but
# hardly the exponential one, although that clock also gives a wrong time
# distribution here: at 50 ps 84 % of its ions are still on their way, not 75 %.
back, mean, spread = outcome(shallow)
number = 100000
final, times, _ = ordinary_kmc(shallow[0], START, [12, 13], number)
check_fraction((final == 12).mean(), back, number)
check_mean(times, mean)
assert abs(times.std() / spread - 1) < 0.03   # sampling error of a spread
print("complete shallow paths: return probability, mean, spread (ps)")
print(f"  12-site solution: {back:.4f}, {mean*1e12:.4g}, {spread*1e12:.4g}")
print(f"  ordinary kMC: {(final == 12).mean():.4f}, {times.mean()*1e12:.4g}, "
      f"{times.std()*1e12:.4g}")
for clock in ("joint", "exponential", "mean"):
    final, times = accelerated_kmc(shallow, START, number, clock)
    check_fraction((final == 12).mean(), back, number)
    check_mean(times, mean)
    if clock == "joint":
        assert abs(times.std() / spread - 1) < 0.03
    if clock == "mean":
        assert times.std() < 0.9 * spread
    print(f"  {clock} clock: {(final == 12).mean():.4f}, "
          f"{times.mean()*1e12:.4g}, {times.std()*1e12:.4g}")

# Rounding: both double-precision solvers against 60-digit arithmetic.
# The direct error depends on the last digits of the rates. Its typical size is
# 7e-6 at 358.15 K and 9e-4 at 300 K, so a single case can look much better.
mp.mp.dps = 60
for temperature in (300.0, T_USE):
    rate = landscape(temperature)[0]
    exact_matrix = mp.matrix(6, 6)
    for i in range(6):
        exact_matrix[i, i] = mp.fsum(mp.mpf(float(v)) for v in rate[i])
        for j in range(6):
            if i != j:
                exact_matrix[i, j] = -mp.mpf(float(rate[i, j]))
    reference = mp.lu_solve(exact_matrix, mp.matrix([1] * 6))
    direct = np.linalg.solve(generator(rate, first_basin), np.ones(6))
    stable = positive_solve(rate, first_basin, np.ones(6))
    errors = [max(float(abs(mp.mpf(float(v[i])) / reference[i] - 1))
                  for i in range(6)) for v in (direct, stable)]
    assert errors[1] < 1e-13 and errors[0] > 100 * errors[1]
    print(f"relative time error at {temperature:.2f} K: direct {errors[0]:.1e}, "
          f"elimination {errors[1]:.1e}")


def separation(model):
    """Bound kappa/lambda_2 and largest deviation from equilibrium exits."""
    rate = model[0]
    lam, _, _, pi = spectrum(model, first_basin)
    out = exit_rates(rate, first_basin)
    kappa = pi @ out.sum(axis=1)
    deviation = positive_solve(rate, first_basin, out) - pi @ out / kappa
    return kappa / lam[1], np.abs(deviation).max()


# Exponential-clock bounds for an equilibrium start and for every site.
lam, left, right, pi = spectrum(hot, first_basin)
tau = positive_solve(hot[0], first_basin, np.ones(6))
epsilon, hot_deviation = separation(hot)
grid = np.concatenate(([0.0], np.geomspace(1e-6, 30, 3000))) * tau.mean()
survival = (left * right.sum(1)) @ np.exp(-np.outer(lam, grid))
delta = np.sqrt(epsilon / pi)
assert delta.max() < 1
site_gap = np.abs(survival - np.exp(-grid / tau[:, None])).max(axis=1)
site_bound = delta * (1 + 1 / (np.e * (1 - delta)))
equilibrium_gap = np.abs(pi @ survival - np.exp(-grid / (pi @ tau))).max()
assert np.all(site_gap <= site_bound) and equilibrium_gap <= epsilon
print(f"trapped, 1200 K: equilibrium start gap {equilibrium_gap:.2e}, "
      f"bound {epsilon:.2e}")
print(f"  worst site gap {site_gap.max():.2e}, worst bound {site_bound.max():.2e}")

# The deviation from equilibrium exits is first order in the slow rates.
deeper_deviation = separation(landscape(T_HOT, shift=0.20))[1]
predicted_ratio = np.exp(-0.20 / (KB * T_HOT))
assert abs(deeper_deviation / hot_deviation / predicted_ratio - 1) < 0.02
cold_epsilon, cold_deviation = separation(cold)
cold_pi = spectrum(cold, first_basin)[3]
cold_delta = np.sqrt(cold_epsilon / cold_pi.min())
cold_bound = cold_delta * (1 + 1 / (np.e * (1 - cold_delta)))
print(f"exit deviation from equilibrium: {hot_deviation:.2e} at 1200 K, "
      f"{cold_deviation:.2e} in use")
print(f"in use: kappa/lambda2 {cold_epsilon:.2e}, clock bound {cold_bound:.2e}")

# Use conditions: full solution, joined basin exits, and accelerated paths.
back, mean, spread = outcome(cold)
jump, visit_time = np.zeros((12, 14)), np.zeros(12)
for sites in BASINS:
    jump[sites] = positive_solve(cold[0], sites, exit_rates(cold[0], sites))
    visit_time[sites] = positive_solve(cold[0], sites, np.ones(6))
joined = np.linalg.solve(np.eye(12) - jump[:, :12],
                         np.column_stack((jump[:, 12], visit_time, np.ones(12))))
assert abs(joined[START, 0] / back - 1) < 1e-9
assert abs(joined[START, 1] / mean - 1) < 1e-9
final, times = accelerated_kmc(cold, START, number, "exponential")
check_fraction((final == 12).mean(), back, number)
check_mean(times, mean)
assert abs(times.std() / spread - 1) < 0.03
hop_total = positive_solve(cold[0], ALL_SITES, cold[0][:12].sum(1))[START]
print(f"in use: return probability {back:.4f}, accelerated "
      f"{(final == 12).mean():.4f}")
print(f"  mean time {mean:.4g} s = {mean/86400:.3g} days, accelerated "
      f"{times.mean():.4g} s")
print(f"  ordinary hops {hop_total:.3g}, basin visits {joined[START, 2]:.3f}")

# Return probability from saddles alone, and its independence of well depth.
middle = SPACING * np.array([0.5, 3.5, 6.5])
saddle_energy = SLOW - CHARGE * 0.1 * FIELD * middle[:, None]
resistance = 1 / np.exp(-(saddle_energy - 1.36) / (KB * T_USE)).sum(axis=1)
series = resistance[1:].sum() / resistance.sum()
assert abs(series / back - 1) < 1e-7
print(f"  series formula {series:.4f}; resistance shares "
      + ", ".join(f"{v:.4f}" for v in resistance / resistance.sum()))
changed_wells = WELLS - 0.10 * (ALL_SITES >= 6) + 0.03 * (ALL_SITES % 3 == 0)
before = outcome(shallow)
after = outcome(landscape(T_HOT, shift=SHALLOW_SHIFT, wells=changed_wells))
assert abs(after[0] / before[0] - 1) < 1e-11
assert abs(after[1] / before[1] - 1) > 0.05
print(f"changed wells, shallow: return {before[0]:.4f} -> {after[0]:.4f}, "
      f"time factor {after[1]/before[1]:.3f}")

print("field (MV/cm): return probability, mean time (days)")
for field in (0.0, 0.05, 0.10, 0.20, 0.50):
    value = outcome(landscape(T_USE, field=field))
    print(f"  {field:.2f}: {value[0]:.4f}, {value[1]/86400:.4g}")
balance = brentq(lambda f: outcome(landscape(T_USE, field=f))[0] - 0.5, 0, 1)
print(f"equal return and loss at {balance:.4f} MV/cm")

# Sizes of neglected effects for the same ion and the same use conditions.
local_factor = (PERMITTIVITY + 2) / 3
cases = (
    (f"local field factor {local_factor:.2f}",
     landscape(T_USE, field=FIELD * local_factor)),
    ("second vacancy at 4.0 nm",
     landscape(T_USE, extra=lambda x: CHARGE**2 * COULOMB
               / (PERMITTIVITY * (4.0 - x)))),
    ("heating by 20 K", landscape(T_USE + 20)),
    ("slow saddles 0.05 eV lower", landscape(T_USE, shift=-0.05)))
print("neglected effect: return probability, factor on mean time")
for label, model in cases:
    value = outcome(model)
    print(f"  {label}: {value[0]:.4f}, {value[1]/mean:.3g}")
quantum = const.h * ATTEMPT / (const.k * T_USE)
print(f"leading tunnelling correction to each rate: {quantum**2/24*100:.1f} %")
print(f"field / rough breakdown field ({BREAKDOWN:.0f} MV/cm): "
      f"{FIELD/BREAKDOWN:.3f}")
periods = [ATTEMPT / m[0][:12].sum(axis=1).max() for m in (cold, hot)]
print(f"shortest residence in vibration periods: {periods[0]:.3g} in use, "
      f"{periods[1]:.3g} at 1200 K")
print("no test failed")
```

Running it gives:

```
spacing 0.30 nm, charge 2 e, attempt 1.0e+13 1/s
use: 358.15 K, 0.10 MV/cm; brute force: 1200 K
fast saddle 0.60 eV, slow 1.35 to 1.42 eV
shallow variant: slow saddles shifted by -0.65 eV
shallow basin, 100000 ordinary walkers, formula | simulation:
  to filament: 0.5745 | 0.5752, time 128.5 | 128.6 ps
  to basin 2 row 1: 0.1899 | 0.1895, time 199.5 | 197.3 ps
  to basin 2 row 2: 0.2356 | 0.2354, time 208.3 | 211 ps
  mean time 160.8 | 161 ps, hops 12.14 | 12.17
trapped basin, 3000 ordinary walkers, formula | simulation:
  to filament: 0.4331 | 0.4610, time 8.488e+04 | 8.13e+04 ps
  to basin 2 row 1: 0.2427 | 0.2310, time 8.5e+04 | 8.502e+04 ps
  to basin 2 row 2: 0.3243 | 0.3080, time 8.501e+04 | 8.366e+04 ps
  mean time 8.495e+04 | 8.289e+04 ps, hops 5886 | 5742
complete shallow paths: return probability, mean, spread (ps)
  12-site solution: 0.7390, 378.8, 452.4
  ordinary kMC: 0.7352, 379.8, 453.2
  joint clock: 0.7411, 378.2, 452
  exponential clock: 0.7384, 380.7, 449.4
  mean clock: 0.7366, 379.9, 368
relative time error at 300.00 K: direct 6.0e-05, elimination 2.0e-16
relative time error at 358.15 K: direct 1.9e-06, elimination 1.5e-16
trapped, 1200 K: equilibrium start gap 1.70e-08, bound 3.68e-04
  worst site gap 1.84e-04, worst bound 8.24e-02
exit deviation from equilibrium: 3.49e-04 at 1200 K, 1.23e-11 in use
in use: kappa/lambda2 1.09e-11, clock bound 2.92e-05
in use: return probability 0.5891, accelerated 0.5873
  mean time 1.653e+07 s = 191 days, accelerated 1.65e+07 s
  ordinary hops 9.14e+11, basin visits 3.508
  series formula 0.5891; resistance shares 0.4109, 0.1658, 0.4233
changed wells, shallow: return 0.7390 -> 0.7390, time factor 1.469
field (MV/cm): return probability, mean time (days)
  0.00: 0.8012, 150.6
  0.05: 0.7047, 173.2
  0.10: 0.5891, 191.3
  0.20: 0.3532, 204.3
  0.50: 0.0466, 142.2
equal return and loss at 0.1364 MV/cm
neglected effect: return probability, factor on mean time
  local field factor 4.67: 0.0583, 0.782
  second vacancy at 4.0 nm: 0.9738, 0.543
  heating by 20 K: 0.5917, 0.0883
  slow saddles 0.05 eV lower: 0.5891, 0.198
leading tunnelling correction to each rate: 7.5 %
field / rough breakdown field (3 MV/cm): 0.033
shortest residence in vibration periods: 1.82e+07 in use, 68 at 1200 K
no test failed
```
